# Nuclear straggling at reduced energy one with the Thomas-Fermi scattering function: test program

```python
"""Nuclear energy-loss straggling with the Winterbon-Sigmund-Sanders (WSS) function.

Result under test: W / W_Rutherford = R(eps) = (4/eps^2) * int_0^eps x^2 f(x) dx,
with R(1) about 0.41 for the Thomas-Fermi fit
    f(x) = lam x^(1/3) [1 + (2 lam x^(4/3))^(2/3)]^(-3/2),  lam = 1.309.
Symbols: eps = reduced energy, x = eps*sin(theta/2), theta = centre-of-mass angle,
T = energy transfer = Tmax*(x/eps)^2, d(sigma) = pi a^2 f(x) dx / x^2,
a = screening length, W = int T^2 d(sigma).
Closed form: R = (6/5) eps f(eps) * sum_n p_n w^n, p_0 = 1,
p_n/p_(n-1) = (n+1/2)/(n+15/4), w = s/(1+s), s = (2 lam)^(2/3) eps^(8/9).
Energies are in eV and lengths in nm unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

LAM = 1.309
C = (2 * LAM) ** (2 / 3)


def f_wss(x):
    return LAM * x ** (1 / 3) * (1 + (2 * LAM * x ** (4 / 3)) ** (2 / 3)) ** -1.5


def ratio_quadrature(eps):
    """R from its definition, with x = eps*y."""
    val = quad(lambda y: y**2 * f_wss(eps * y), 0, 1,
               epsabs=0, epsrel=1e-10, limit=300)[0]
    return 4 * eps * val


def series_terms(eps, count):
    s = C * eps ** (8 / 9)
    w = s / (1 + s)
    terms = [1.0]
    for n in range(1, count):
        terms.append(terms[-1] * w * (n + 0.5) / (n + 3.75))
    return np.array(terms), w


def ratio_series(eps, count):
    return 1.2 * eps * f_wss(eps) * series_terms(eps, count)[0].sum()


# ---- the ratio: quadrature against series, and the two limits
for eps in (0.01, 0.1, 1.0, 10.0):
    assert abs(ratio_quadrature(eps) / ratio_series(eps, 1500) - 1) < 1e-7
R1 = ratio_quadrature(1.0)
assert abs(R1 - 0.41) < 0.005
low = 1.2 * LAM * 1e-4 ** (4 / 3)
assert abs(ratio_quadrature(1e-4) / low - 1) < 2e-3
high = 2.7 / (C * 1e4 ** (8 / 9))
assert abs((1 - ratio_quadrature(1e4)) / high - 1) < 1e-2
terms, w1 = series_terms(1.0, 9)
partial = 1.2 * f_wss(1.0) * np.cumsum(terms)
remainder = 1.2 * f_wss(1.0) * terms[-1] * w1 / (1 - w1)
assert 0 < R1 - partial[-1] < remainder

# ---- Rutherford value, integrated over impact parameter
E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # e^2/(4 pi eps0), eV nm
A0 = const.physical_constants["Bohr radius"][0] * 1e9   # nm
TF_FACTOR = (9 * np.pi**2 / 128) ** (1 / 3)


def rutherford_formula(z1, z2, m1, m2):
    return 4 * np.pi * (z1 * z2 * E2 * m1 / (m1 + m2)) ** 2


def rutherford_direct(z1, z2, m1, m2, energy):
    tmax = 4 * m1 * m2 / (m1 + m2) ** 2 * energy
    p_scale = z1 * z2 * E2 / (2 * energy * m2 / (m1 + m2))
    val = quad(lambda q: 2 * np.pi * q / (1 + q * q) ** 2, 0, np.inf)[0]
    return tmax**2 * p_scale**2 * val


for z1, z2, m1, m2, energy in ((51, 51, 121.76, 121.76, 8e5),
                               (10, 30, 20.0, 70.0, 5e4)):
    direct = rutherford_direct(z1, z2, m1, m2, energy)
    assert abs(direct / rutherford_formula(z1, z2, m1, m2) - 1) < 1e-7
    a_len = TF_FACTOR * A0 / np.sqrt(z1 ** (2 / 3) + z2 ** (2 / 3))
    red = a_len * m2 * energy / ((m1 + m2) * z1 * z2 * E2)
    tmax = 4 * m1 * m2 / (m1 + m2) ** 2 * energy
    assert abs(np.pi * (a_len * tmax / red) ** 2 / 4 / direct - 1) < 1e-7

# ---- neutral Thomas-Fermi atom, integrated inward from its far tail.
# phi = 144 h(u)/r^3 with u = ln r turns phi'' = phi^1.5/sqrt(r) into
# h'' - 7h' + 12h = 12 h^1.5; the result is rescaled so that phi(0) = 1.
delta, decay = 1e-3, (np.sqrt(73) - 7) / 2
u_grid = np.linspace(0, -21.5, 3000)
sol = solve_ivp(lambda u, y: [y[1], 7 * y[1] - 12 * y[0] + 12 * abs(y[0]) ** 1.5],
                (0, -21.5), [1 - delta, decay * delta], method="DOP853",
                t_eval=u_grid, rtol=1e-11, atol=1e-28)
assert sol.success
r_raw = np.exp(sol.t)
phi_raw = 144 * sol.y[0] / r_raw**3
dphi_raw = 144 * (sol.y[1] - 3 * sol.y[0]) / r_raw**4
phi_zero = phi_raw[-1] - r_raw[-1] * dphi_raw[-1]
stretch = phi_zero ** (1 / 3)
r_std = stretch * r_raw
tf_slope = dphi_raw[-1] / (phi_zero * stretch) - 2 * np.sqrt(r_std[-1])
assert abs(tf_slope + 1.58807) < 5e-4     # known initial slope of the neutral atom
log_r = np.log(r_std[::-1])
log_phi = CubicSpline(log_r, np.log(phi_raw[::-1] / phi_zero))


def tf_screen(r):
    lr = np.clip(np.log(r), log_r[0], log_r[-1])
    phi = np.exp(log_phi(lr))
    return phi, phi * log_phi(lr, 1) / r


def coulomb_screen(r):
    return np.ones_like(r), np.zeros_like(r)


def zbl_screen(r):
    amp = (0.18175, 0.50986, 0.28022, 0.02817)
    rate = (3.19980, 0.94229, 0.40290, 0.20162)
    phi = sum(c * np.exp(-k * r) for c, k in zip(amp, rate))
    return phi, sum(-c * k * np.exp(-k * r) for c, k in zip(amp, rate))


def ratio_scattering(screen, eps):
    """R from classical orbits; the closest approach r0 labels the orbit."""
    def head_on(r):
        return r - float(screen(np.array([r]))[0][0]) / eps
    r_min = brentq(head_on, 1e-3, 10 / eps, xtol=1e-14)
    node, weight = np.polynomial.legendre.leggauss(200)
    y, wy = (node + 1) / 2, weight / 2
    r0 = r_min + y / (1 - y)
    phi0, dphi0 = screen(r0)
    b_sq = r0**2 - r0 * phi0 / eps
    db_sq = 2 * r0 - (phi0 + r0 * dphi0) / eps
    node, weight = np.polynomial.legendre.leggauss(100)
    root, wr = (node + 1) / 2, weight / 2
    u = 1 - root**2
    rr = r0[:, None]
    g = 1 - screen(rr / u)[0] * u / (rr * eps) - b_sq[:, None] * u**2 / rr**2
    half = np.sqrt(b_sq) / r0 * np.sum(wr * 2 * root / np.sqrt(g), axis=1)
    sin_sq = np.cos(half) ** 2            # sin^2(theta/2), theta = pi - 2*half
    return 4 * eps**2 * np.sum(wy * sin_sq**2 * db_sq / (1 - y) ** 2)


R_coulomb = ratio_scattering(coulomb_screen, 1.0)
assert abs(R_coulomb - 1) < 1e-4
R_tf = ratio_scattering(tf_screen, 1.0)
assert abs(R_tf / R1 - 1) < 0.20          # the WSS form is an approximate fit

# ---- worked example: Sb ions in a thin Sb layer at eps = 1
Z, MASS, DENSITY, LAYER = 51, 121.76, 6.7, 10.0          # -, u, g/cm3, nm
a_sb = TF_FACTOR * A0 / np.sqrt(2 * Z ** (2 / 3))
energy = 2 * Z**2 * E2 / a_sb
atoms = DENSITY / MASS * const.N_A * 1e-21               # per nm^3
areal = atoms * LAYER
W_ruth = rutherford_formula(Z, Z, MASS, MASS)
W_nuc = R1 * W_ruth
int_f = quad(f_wss, 0, 1)[0]
S_nuc = np.pi * a_sb**2 * energy * int_f                 # eV nm^2
mean_loss = areal * S_nuc
sd_ruth, sd_nuc = np.sqrt(areal * W_ruth), np.sqrt(areal * W_nuc)
x_hard = np.sqrt(0.1)                                    # T > Tmax/10
n_hard = areal * np.pi * a_sb**2 * quad(lambda x: f_wss(x) / x**2, x_hard, 1)[0]
share_hard = 4 * quad(lambda x: x**2 * f_wss(x), x_hard, 1)[0] / R1

# ---- Monte Carlo of single collisions. The law in x is the same at every
# energy; only the limit x < eps moves, so slowing down by the sampled collisions is followed.
rng = np.random.default_rng(7)
ions, x_cut = 1_000_000, 0.01
x_tab = np.geomspace(x_cut, 1, 6000)
cdf = cumulative_trapezoid(f_wss(x_tab) / x_tab**2, x_tab, initial=0)
number = rng.poisson(areal * np.pi * a_sb**2 * cdf[-1], ions)
cdf = cdf / cdf[-1]
loss_fixed, eps_now = np.zeros(ions), np.ones(ions)
for k in range(number.max()):
    idx = np.nonzero(number > k)[0]
    x = np.interp(rng.random(idx.size), cdf, x_tab)
    loss_fixed[idx] += x**2
    now = eps_now[idx]
    eps_now[idx] = np.where(x < now, now - x**2 / now, now)
soft = areal * np.pi * a_sb**2 * quad(f_wss, 0, x_cut)[0]
mc_mean = (loss_fixed.mean() + soft) * energy
mc_sd = loss_fixed.std() * energy
assert abs(mc_mean / mean_loss - 1) < 0.015              # sampling noise
assert abs(mc_sd**2 / sd_nuc**2 - 1) < 0.04              # sampling noise
below_mean = np.mean((loss_fixed + soft) * energy < mean_loss)
loss_slow = 1 - eps_now
diff = (loss_slow - loss_slow.mean()) ** 2 - (loss_fixed - loss_fixed.mean()) ** 2
slow_change = diff.mean() / loss_fixed.var()
slow_error = diff.std() / np.sqrt(ions) / loss_fixed.var()

# ---- other neglected effects
a_zbl = TF_FACTOR * A0 / (2 * Z**0.23)
eps_zbl = a_zbl * energy / (2 * Z**2 * E2)
R_zbl = ratio_scattering(zbl_screen, eps_zbl)
v_ion = np.sqrt(2 * energy * const.e / (MASS * const.atomic_mass))
v_rel = v_ion / (const.c * const.alpha)                  # in Bohr velocities
S_el = 8 * np.pi * E2 * A0 * Z ** (7 / 6) / 2**1.5 * v_rel
v_fermi = (3 * np.pi**2 * 5 * atoms) ** (1 / 3) * A0     # five valence electrons
T_el = 2 * v_rel * (v_rel + v_fermi) * E2 / A0
W_el = T_el * S_el

print(f"lambda = {LAM}; c = (2 lambda)^(2/3) = {C:.4f}")
for x in (0.25, 0.5, 0.75, 1.0):
    print(f"x = {x:.2f}: f WSS = {f_wss(x):.4f}, Rutherford 1/(2x) = {0.5/x:.4f}")
print(f"series variable w at eps=1: {w1:.4f}")
print(f"prefactor (6/5) f(1): {1.2*f_wss(1.0):.5f}")
for n in range(9):
    print(f"n = {n}: term {terms[n]:.5f}, partial R {partial[n]:.5f}")
print(f"bound on remainder after n = 8: {remainder:.5f}")
print(f"R(1) by quadrature: {R1:.5f}; sqrt(R) = {np.sqrt(R1):.4f}")
for eps in (0.01, 0.1, 1.0, 10.0, 100.0):
    print(f"eps = {eps:g}: R = {ratio_quadrature(eps):.4f}, "
          f"low-energy law {1.2*LAM*eps**(4/3):.4f}, "
          f"high-energy law {1-2.7/(C*eps**(8/9)):.4f}")
print(f"R from orbits, bare Coulomb, eps=1: {R_coulomb:.5f}")
print(f"Thomas-Fermi atom, initial slope: {tf_slope:.4f}")
print(f"R from orbits, Thomas-Fermi potential, eps=1: {R_tf:.4f}")
print(f"WSS relative to Thomas-Fermi orbits: {100*(R1/R_tf-1):+.1f} %")
print(f"Sb on Sb: Z = {Z}, mass = {MASS} u, density = {DENSITY} g/cm3 (rough)")
print(f"layer = {LAYER:.0f} nm; atom density = {atoms:.2f} nm^-3")
print(f"e^2/(4 pi eps0) = {E2:.5f} eV nm; a = {a_sb:.6f} nm")
print(f"ion energy at eps=1: {energy/1e3:.1f} keV")
print(f"W Rutherford = {W_ruth/1e6:.2f} keV^2 nm^2")
print(f"W WSS = {W_nuc/1e6:.2f} keV^2 nm^2")
print(f"integral of f from 0 to 1: {int_f:.4f}")
print(f"nuclear stopping cross-section: {S_nuc:.1f} eV nm^2")
print(f"mean nuclear loss in layer: {mean_loss/1e3:.1f} keV")
print(f"rms straggling, Rutherford: {sd_ruth/1e3:.1f} keV")
print(f"rms straggling, WSS: {sd_nuc/1e3:.1f} keV")
print(f"Monte Carlo: mean {mc_mean/1e3:.1f} keV, rms {mc_sd/1e3:.1f} keV")
print(f"collisions per ion with T > Tmax/10: {n_hard:.4f}")
print(f"their share of the variance: {100*share_hard:.1f} %")
print(f"ions losing less than the mean: {100*below_mean:.1f} %")
print(f"slowing down changes variance by {100*slow_change:+.2f} "
      f"+- {100*slow_error:.2f} %")
print(f"ZBL at same ion energy: eps = {eps_zbl:.4f}, R = {R_zbl:.4f}")
print(f"ion speed = {v_rel:.3f}, Fermi speed = {v_fermi:.3f} Bohr velocities")
print(f"electronic loss in layer (Lindhard-Scharff): {areal*S_el/1e3:.1f} keV")
print(f"largest transfer to a valence electron: {T_el:.1f} eV")
print(f"single valence-electron excitations only, variance/nuclear: {W_el/W_nuc:.1e}")
print("all tests passed")
```

It prints:

```
lambda = 1.309; c = (2 lambda)^(2/3) = 1.8995
x = 0.25: f WSS = 0.4257, Rutherford 1/(2x) = 2.0000
x = 0.50: f WSS = 0.3603, Rutherford 1/(2x) = 1.0000
x = 0.75: f WSS = 0.3062, Rutherford 1/(2x) = 0.6667
x = 1.00: f WSS = 0.2651, Rutherford 1/(2x) = 0.5000
series variable w at eps=1: 0.6551
prefactor (6/5) f(1): 0.31815
n = 0: term 1.00000, partial R 0.31815
n = 1: term 0.20688, partial R 0.38397
n = 2: term 0.05893, partial R 0.40271
n = 3: term 0.02002, partial R 0.40908
n = 4: term 0.00761, partial R 0.41150
n = 5: term 0.00314, partial R 0.41250
n = 6: term 0.00137, partial R 0.41294
n = 7: term 0.00063, partial R 0.41314
n = 8: term 0.00030, partial R 0.41323
bound on remainder after n = 8: 0.00018
R(1) by quadrature: 0.41332; sqrt(R) = 0.6429
eps = 0.01: R = 0.0033, low-energy law 0.0034, high-energy law -84.2109
eps = 0.1: R = 0.0560, low-energy law 0.0729, high-energy law -10.0054
eps = 1: R = 0.4133, low-energy law 1.5708, high-energy law -0.4214
eps = 10: R = 0.8502, low-energy law 33.8419, high-energy law 0.8164
eps = 100: R = 0.9771, low-energy law 729.1008, high-energy law 0.9763
R from orbits, bare Coulomb, eps=1: 1.00000
Thomas-Fermi atom, initial slope: -1.5881
R from orbits, Thomas-Fermi potential, eps=1: 0.3544
WSS relative to Thomas-Fermi orbits: +16.6 %
Sb on Sb: Z = 51, mass = 121.76 u, density = 6.7 g/cm3 (rough)
layer = 10 nm; atom density = 33.14 nm^-3
e^2/(4 pi eps0) = 1.43996 eV nm; a = 0.008933 nm
ion energy at eps=1: 838.5 keV
W Rutherford = 44.07 keV^2 nm^2
W WSS = 18.21 keV^2 nm^2
integral of f from 0 to 1: 0.3554
nuclear stopping cross-section: 74.7 eV nm^2
mean nuclear loss in layer: 24.8 keV
rms straggling, Rutherford: 120.8 keV
rms straggling, WSS: 77.7 keV
Monte Carlo: mean 24.7 keV, rms 77.5 keV
collisions per ion with T > Tmax/10: 0.0640
their share of the variance: 95.7 %
ions losing less than the mean: 83.6 %
slowing down changes variance by -0.70 +- 0.27 %
ZBL at same ion energy: eps = 1.0615, R = 0.3712
ion speed = 0.527, Fermi speed = 0.899 Bohr velocities
electronic loss in layer (Lindhard-Scharff): 11.6 keV
largest transfer to a valence electron: 40.9 eV
single valence-electron excitations only, variance/nuclear: 7.9e-05
all tests passed
```
